# Extra buried oxide for a tenfold cut in substrate leakage: a numerical check

```python
# Result under test: leakage of a guided slab mode through buried oxide into
# a silicon substrate follows alpha = A exp(-2 gamma t), so a tenfold cut
# needs extra oxide  dt = ln(10) / (2 gamma),
#   gamma = k0 sqrt(n_eff^2 - n_ox^2),  k0 = 2 pi / wavelength.
# t: oxide thickness, alpha: power attenuation coefficient, A: prefactor.
# All lengths are in micrometres (um). Fields go as exp(i beta z - i omega t).
import numpy as np
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

mp.mp.dps = 30
wavelength = 1.55
n_eff, n_core, n_ox, n_sub = 2.4, 3.476, 1.444, 3.476
t_start = 0.8
k0 = 2 * np.pi / wavelength
beta = k0 * n_eff
to_db_cm = 1e4 * 10 / np.log(10)


def decade_formula(index, oxide=n_ox, wl=wavelength):
    return np.log(10) * wl / (4 * np.pi * np.sqrt(index**2 - oxide**2))


gamma = k0 * np.sqrt(n_eff**2 - n_ox**2)
kappa = k0 * np.sqrt(n_core**2 - n_eff**2)
q_sub = k0 * np.sqrt(n_sub**2 - n_eff**2)
d_core = 2 * np.arctan(gamma / kappa) / kappa
dt = decade_formula(n_eff)

# First-order prefactor, from flux radiated divided by guided power
edge_intensity = kappa**2 / (kappa**2 + gamma**2)
mode_norm = d_core / 2 + 1 / gamma
prefactor = (4 * gamma**2 * q_sub / (gamma**2 + q_sub**2)
             * edge_intensity / (beta * mode_norm))


def alpha_formula(t):
    return prefactor * np.exp(-2 * gamma * t)


def leaky_index(t, d=d_core, top=n_ox, sub=n_sub, guess=n_eff, tm=False):
    """Complex effective index of top / core / oxide / substrate."""
    k = mp.mpf(k0)

    def weight(n):
        return 1 / mp.mpmathify(n)**2 if tm else mp.mpf(1)

    def mismatch(n):
        g_top = k * mp.sqrt(n**2 - mp.mpf(top)**2)
        kc = k * mp.sqrt(mp.mpf(n_core)**2 - n**2)
        g = k * mp.sqrt(n**2 - mp.mpf(n_ox)**2)
        s = mp.mpmathify(sub)
        if mp.re(s) > mp.re(n):
            q = k * mp.sqrt(s**2 - n**2)          # outgoing wave
        else:
            q = 1j * k * mp.sqrt(n**2 - s**2)     # decaying field
        f, p = mp.mpf(1), weight(top) * g_top
        w = weight(n_core) * kc
        f, p = (f * mp.cos(kc * d) + p / w * mp.sin(kc * d),
                -w * f * mp.sin(kc * d) + p * mp.cos(kc * d))
        w = weight(n_ox) * g
        f, p = (f * mp.cosh(g * t) + p / w * mp.sinh(g * t),
                w * f * mp.sinh(g * t) + p * mp.cosh(g * t))
        return (p - 1j * q * weight(s) * f) * mp.exp(-g * t)

    start = mp.mpc(guess)
    return mp.findroot(mismatch, (start, start + mp.mpc(0, 1e-3)),
                       solver='secant', maxsteps=60)


def alpha_exact(t, **options):
    return float(2 * k0 * mp.im(leaky_index(t, **options)))


def decade_exact(t, upper=0.5, **options):
    first = alpha_exact(t, **options)
    return brentq(lambda x: np.log10(first / alpha_exact(t + x, **options))
                  - 1, 0.03, upper, xtol=1e-10)


# The unperturbed film really has the requested index, and its norm is right
assert abs(leaky_index(t_start, sub=n_ox) - n_eff) < 1e-12
core_part = quad(lambda x: np.cos(kappa * x)**2, -d_core/2, d_core/2)[0]
tail_part = 2 * quad(lambda x: np.cos(kappa * d_core / 2)**2
                     * np.exp(-2 * gamma * x), 0, 5)[0]
assert abs((core_part + tail_part) / mode_norm - 1) < 1e-7

# Exponent and prefactor against the full leaky mode
a_before = alpha_exact(t_start)
a_after = alpha_exact(t_start + dt)
a_double = alpha_exact(t_start + 2 * dt)
dt_exact = decade_exact(t_start)
assert abs(a_before / alpha_formula(t_start) - 1) < 1e-3
assert abs(a_before / a_after - 10) < 0.01
assert abs(a_before / a_double - 100) < 0.1
assert abs(dt_exact / dt - 1) < 1e-3
assert abs(dt - 0.15) < 0.005

# No radiation when the substrate index lies below the mode index
n_low_sub = 2.0
assert abs(mp.im(leaky_index(t_start, sub=n_low_sub))) < 1e-20

# Direct integration of the wave equation, upward from the substrate
n_leaky = complex(leaky_index(t_start))
b_leaky = k0 * n_leaky
q_leaky = np.sqrt((k0 * n_sub)**2 - b_leaky**2)
state = np.array([1, -1j * q_leaky, 0], dtype=complex)
flux = q_leaky.real
for layer_index, thickness in ((n_ox, t_start), (n_core, d_core)):
    curvature = b_leaky**2 - (k0 * layer_index)**2
    run = solve_ivp(lambda u, y: [y[1], curvature * y[0], abs(y[0])**2],
                    (0, thickness), state, method='DOP853',
                    rtol=1e-11, atol=1e-12)
    assert run.success
    state = run.y[:, -1]
g_top = np.sqrt(b_leaky**2 - (k0 * n_ox)**2)
assert abs(state[1] / state[0] + g_top) < 1e-6 * abs(g_top)
norm_total = state[2].real + abs(state[0])**2 / (2 * g_top.real)
a_balance = flux / (b_leaky.real * norm_total)
assert abs(a_balance / a_before - 1) < 1e-4

# Air above the film, core retuned to the same mode index
g_air = k0 * np.sqrt(n_eff**2 - 1)
d_air = (np.arctan(gamma / kappa) + np.arctan(g_air / kappa)) / kappa
a_air = alpha_exact(t_start, d=d_air, top=1.0)
dt_air = decade_exact(t_start, d=d_air, top=1.0)
assert abs(dt_air / dt - 1) < 1e-3
assert abs(a_air / a_before - 1) > 0.01


# TM mode of the same film
def tm_condition(n):
    kc = k0 * np.sqrt(n_core**2 - n**2)
    g = k0 * np.sqrt(n**2 - n_ox**2)
    return kc * np.tan(kc * d_core / 2) / n_core**2 - g / n_ox**2


n_tm = brentq(tm_condition, n_ox + 1e-9, 3.4)
dt_tm = decade_formula(n_tm)
t_tm = 2.0
dt_tm_exact = decade_exact(t_tm, upper=2.0, guess=n_tm, tm=True)
assert n_tm < n_eff and dt_tm > dt
assert abs(dt_tm_exact / dt_tm - 1) < 0.01

# Thin oxide: the simple exponential law becomes inaccurate
t_thin = 0.2
dt_thin = decade_exact(t_thin)
assert abs(dt_thin / dt - 1) > abs(dt_exact / dt - 1)


# Wavelength change for the fixed film, material dispersion left out
def film_index(wl):
    k = 2 * np.pi / wl

    def condition(n):
        kc = k * np.sqrt(n_core**2 - n**2)
        return kc * np.tan(kc * d_core / 2) - k * np.sqrt(n**2 - n_ox**2)
    return brentq(condition, n_ox + 1e-9, 3.4)


wl_short, wl_long = 1.50, 1.60
n_short, n_long = film_index(wl_short), film_index(wl_long)


# Strip: Gaussian lateral field exp(-y^2/w^2), scalar model
def strip_leakage(t, w):
    def integrand(ky):
        g = np.sqrt(gamma**2 + ky**2)
        q = np.sqrt(max(q_sub**2 - ky**2, 0))
        return (np.exp(-ky**2 * w**2 / 2 - 2 * (g - gamma) * t)
                * g**2 * q)
    top_ky = min(q_sub, 12 / w)
    return np.exp(-2*gamma*t) * quad(integrand, 0, top_ky, epsrel=1e-10)[0]


def strip_decade(w):
    first = strip_leakage(t_start, w)
    return brentq(lambda x: np.log10(first / strip_leakage(t_start + x, w))
                  - 1, 0.03, 0.5)


w_strip = 0.25
dt_strip = strip_decade(w_strip)
spread = w_strip**2 / 2 + (t_start + dt / 2) / gamma
dt_strip_estimate = np.log(10) / (2 * gamma + 1 / (2 * gamma * spread))
assert abs(dt_strip / dt_strip_estimate - 1) < 0.01
assert dt_strip < dt
assert abs(strip_decade(20.0) / dt - 1) < 1e-3

# Substrate absorption, background loss and return from the wafer back
extinction = 1e-3
a_absorbing = alpha_exact(t_start, sub=complex(n_sub, extinction))
absorb_change = a_absorbing / a_before - 1
assert abs(absorb_change) < 0.01
background = 1.0
db_before, db_after = a_before * to_db_cm, a_after * to_db_cm
total_gain = (db_before + background) / (db_after + background)
wafer = 700.0
return_distance = 2 * wafer * beta / q_sub

print(f"wavelength: {wavelength*1000:.0f} nm")
print(f"mode index n_eff: {n_eff:.3f}")
print(f"silicon index (core and substrate): {n_core:.3f}")
print(f"oxide index: {n_ox:.3f}")
print(f"vacuum wavenumber k0: {k0:.4f} 1/um")
print(f"n_eff^2 - n_ox^2: {n_eff**2-n_ox**2:.4f}")
print(f"propagation constant beta: {beta:.4f} 1/um")
print(f"oxide decay constant gamma: {gamma:.4f} 1/um")
print(f"power decay constant 2 gamma: {2*gamma:.3f} 1/um")
print(f"core wavenumber kappa: {kappa:.4f} 1/um")
print(f"substrate wavenumber q: {q_sub:.4f} 1/um")
print(f"film thickness d: {d_core*1000:.1f} nm")
print(f"edge intensity E_b^2: {edge_intensity:.4f}")
print(f"mode norm N: {mode_norm:.4f} um")
print(f"leakage prefactor A: {prefactor:.4f} 1/um")
print(f"ln 10: {np.log(10):.4f}")
print(f"extra oxide, formula: {dt:.4f} um")
print(f"extra oxide, full leaky mode: {dt_exact:.4f} um")
print(f"starting oxide: {t_start:.2f} um")
print(f"alpha before, formula: {alpha_formula(t_start):.4e} 1/um")
print(f"alpha before, leaky mode: {a_before:.4e} 1/um")
print(f"alpha before, flux balance: {a_balance:.4e} 1/um")
print(f"leakage before: {db_before:.4f} dB/cm")
print(f"leakage after extra oxide: {db_after:.4f} dB/cm")
print(f"reduction for one step: {a_before/a_after:.4f}")
print(f"reduction for two steps: {a_before/a_double:.3f}")
print(f"low substrate index with no leakage: {n_low_sub:.1f}")
print(f"air-clad film thickness: {d_air*1000:.1f} nm")
print(f"air-clad leakage: {a_air*to_db_cm:.4f} dB/cm")
print(f"air-clad extra oxide: {dt_air:.4f} um")
print(f"TM mode index, same film: {n_tm:.4f}")
print(f"TM extra oxide, formula: {dt_tm:.4f} um")
print(f"TM extra oxide, leaky mode from {t_tm:.1f} um: {dt_tm_exact:.4f} um")
print(f"extra oxide starting from {t_thin:.1f} um: {dt_thin:.4f} um")
for index in (2.3, 2.5):
    print(f"extra oxide for n_eff {index:.1f}: {decade_formula(index):.4f} um")
print(f"extra oxide for n_ox 1.460: {decade_formula(n_eff, 1.46):.4f} um")
for wl, index in ((wl_short, n_short), (wl_long, n_long)):
    value = decade_formula(index, wl=wl)
    print(f"at {wl*1000:.0f} nm: n_eff {index:.4f}, extra oxide {value:.4f} um")
print(f"strip field 1/e half-width: {w_strip:.2f} um")
print(f"strip extra oxide, quadrature: {dt_strip:.4f} um")
print(f"strip extra oxide, estimate: {dt_strip_estimate:.4f} um")
print(f"substrate extinction index tried: {extinction:.0e}")
print(f"resulting leakage change: {100*absorb_change:.4f} percent")
print(f"rough background loss: {background:.1f} dB/cm")
print(f"total-loss reduction factor: {total_gain:.3f}")
print(f"rough wafer thickness: {wafer:.0f} um")
print(f"return distance from wafer back: {return_distance:.0f} um")
print("finished without a failed check")
```

Printed output:

```
wavelength: 1550 nm
mode index n_eff: 2.400
silicon index (core and substrate): 3.476
oxide index: 1.444
vacuum wavenumber k0: 4.0537 1/um
n_eff^2 - n_ox^2: 3.6749
propagation constant beta: 9.7288 1/um
oxide decay constant gamma: 7.7709 1/um
power decay constant 2 gamma: 15.542 1/um
core wavenumber kappa: 10.1928 1/um
substrate wavenumber q: 10.1928 1/um
film thickness d: 127.8 nm
edge intensity E_b^2: 0.6324
mode norm N: 0.1926 um
leakage prefactor A: 5.0584 1/um
ln 10: 2.3026
extra oxide, formula: 0.1482 um
extra oxide, full leaky mode: 0.1482 um
starting oxide: 0.80 um
alpha before, formula: 2.0150e-05 1/um
alpha before, leaky mode: 2.0150e-05 1/um
alpha before, flux balance: 2.0150e-05 1/um
leakage before: 0.8751 dB/cm
leakage after extra oxide: 0.0875 dB/cm
reduction for one step: 10.0001
reduction for two steps: 100.001
low substrate index with no leakage: 2.0
air-clad film thickness: 134.0 nm
air-clad leakage: 0.8970 dB/cm
air-clad extra oxide: 0.1482 um
TM mode index, same film: 1.5487
TM extra oxide, formula: 0.5073 um
TM extra oxide, leaky mode from 2.0 um: 0.5073 um
extra oxide starting from 0.2 um: 0.1449 um
extra oxide for n_eff 2.3: 0.1586 um
extra oxide for n_eff 2.5: 0.1392 um
extra oxide for n_ox 1.460: 0.1491 um
at 1500 nm: n_eff 2.4287, extra oxide 0.1407 um
at 1600 nm: n_eff 2.3723, extra oxide 0.1558 um
strip field 1/e half-width: 0.25 um
strip extra oxide, quadrature: 0.1436 um
strip extra oxide, estimate: 0.1440 um
substrate extinction index tried: 1e-03
resulting leakage change: -0.0530 percent
rough background loss: 1.0 dB/cm
total-loss reduction factor: 1.724
rough wafer thickness: 700 um
return distance from wafer back: 1336 um
finished without a failed check
```
